# Hole Landau levels in a (001) well: the four-component ansatz: test program

```python
"""Hole Landau levels in a (001) quantum well, axial approximation.

Result under test: after averaging the Luttinger Hamiltonian over crystal
orientations about z, each Landau level has the form
    (f1 u_N, f2 u_{N+1}, f3 u_{N+2}, f4 u_{N+3}),  m = 3/2, 1/2, -1/2, -3/2,
with u_n oscillator functions, and f1..f4 obey coupled equations in z only.

Symbols: g1, g2, g3 Luttinger parameters; kappa hole g-parameter; l magnetic
length; hw0 = hbar e B / m0; h0 = hbar^2 / (2 m0); F = n + m conserved number.
Hole energies are positive. Units: meV, nm, T.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.sparse import bmat, diags, identity
from scipy.sparse.linalg import eigsh

g1, g2, g3, kappa = 7.0, 2.0, 2.8, 1.2
gbar = (g2 + g3) / 2
well, depth, B, box = 10.0, 150.0, 10.0, 30.0
delta_so = 340.0
meV = sc.e * 1e-3
h0 = sc.hbar**2 / (2 * sc.m_e) / meV * 1e18
l = np.sqrt(sc.hbar / (sc.e * B)) * 1e9
hw0 = sc.hbar * sc.e * B / sc.m_e / meV
m_values = np.array([1.5, 0.5, -0.5, -1.5])


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j)) + 1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    down = up.conj().T
    return (up + down) / 2, (up - down) / 2j, np.diag(m).astype(complex)


def sym(a, b):
    return (a @ b + b @ a) / 2


def luttinger_blocks(plane, spins, c2, c3, extra, angles):
    """H = A2 + A1 kz + A0 kz^2, averaged over the given crystal angles.
    plane = kx, ky, kx^2, ky^2, {kx,ky}; extra = field and spin-orbit terms."""
    X, Y, XX, YY, XY = plane
    Sx, Sy, Sz = spins
    one_p, one_s = np.eye(len(X)), np.eye(len(Sx))
    third = (Sx @ Sx + Sy @ Sy + Sz @ Sz) / 3
    A2, A1 = 0, 0
    for phi in angles:
        c, s = np.cos(phi), np.sin(phi)
        x, y = c * X + s * Y, -s * X + c * Y
        xx = c * c * XX + s * s * YY + 2 * c * s * XY
        yy = s * s * XX + c * c * YY - 2 * c * s * XY
        xy = c * s * (YY - XX) + (c * c - s * s) * XY
        sx, sy = c * Sx + s * Sy, -s * Sx + c * Sy
        A2 = A2 + (g1 * np.kron(xx + yy, one_s)
                   - c2 * np.kron(xx, sx @ sx - third)
                   - c2 * np.kron(yy, sy @ sy - third)
                   - c3 * np.kron(xy, sym(sx, sy)))
        A1 = A1 - c3 * (np.kron(y, sym(sy, Sz)) + np.kron(x, sym(Sz, sx)))
    A0 = np.kron(one_p, g1 * one_s - c2 * (Sz @ Sz - third))
    k = len(angles)
    return h0 * A2 / k + np.kron(one_p, extra), h0 * A1 / k, h0 * A0


class ZBasis:
    """Sine functions in a box; well of finite depth plus a bias (meV/nm)."""

    def __init__(self, size, length, bias=0.0):
        j = np.arange(1, size + 1)
        self.size = size
        self.kz2 = np.diag((j * np.pi / length) ** 2)
        a, b = np.meshgrid(j, j, indexing="ij")
        odd = (a + b) % 2 == 1
        D = np.where(odd, 4 * a * b / (length * np.where(odd, a**2 - b**2, 1)), 0)
        self.kz = -1j * D
        node, weight = np.polynomial.legendre.leggauss(220)
        self.V = np.zeros((size, size))
        self.outside = np.zeros((size, size))
        edges = [-length / 2, -well / 2, well / 2, length / 2]
        for p in range(3):
            half = (edges[p + 1] - edges[p]) / 2
            z = edges[p] + half * (node + 1)
            f = np.sqrt(2 / length) * np.sin(np.outer(j, z + length / 2) * np.pi / length)
            barrier = 0.0 if p == 1 else 1.0
            self.V += (f * (weight * half * (depth * barrier + bias * z))) @ f.T
            self.outside += (f * (weight * half * barrier)) @ f.T


def assemble(blocks, idx, z):
    A2, A1, A0 = [b[np.ix_(idx, idx)] for b in blocks]
    one = np.eye(z.size)
    return (np.kron(A2, one) + np.kron(A1, z.kz) + np.kron(A0, z.kz2)
            + np.kron(np.eye(len(idx)), z.V))


def couplings(N):
    r = [np.sqrt(max(N + i, 0)) for i in range(4)]
    s13 = np.sqrt(3) * gbar * hw0 * r[1] * r[2]
    s24 = np.sqrt(3) * gbar * hw0 * r[2] * r[3]
    c12 = np.sqrt(6) * g3 * 2 * h0 / l * r[1]
    c34 = np.sqrt(6) * g3 * 2 * h0 / l * r[3]
    return s13, s24, c12, c34


mass_z = np.array([g1 - 2 * g2, g1 + 2 * g2, g1 + 2 * g2, g1 - 2 * g2])
mass_p = np.array([g1 + g2, g1 - g2, g1 - g2, g1 + g2])


def sector_hamiltonian(N, z, couple=1.0):
    """Derived equations in z for f1..f4, negative oscillator indices removed."""
    n = N + np.arange(4)
    H = np.zeros((4, z.size, 4, z.size), complex)
    one = np.eye(z.size)
    for s in range(4):
        shift = hw0 * (mass_p[s] * (n[s] + 0.5) + kappa * m_values[s])
        H[s, :, s, :] = h0 * mass_z[s] * z.kz2 + z.V + shift * one
    s13, s24, c12, c34 = couplings(N)
    for s, t, mat in [(0, 2, -s13 * one), (1, 3, -s24 * one),
                      (0, 1, -c12 * z.kz), (2, 3, c34 * z.kz)]:
        H[s, :, t, :] += couple * mat
        H[t, :, s, :] += couple * mat.conj().T
    keep = n >= 0
    size = keep.sum() * z.size
    return H[keep][:, :, keep].reshape(size, size)


J = spin_matrices(1.5)
zeeman = hw0 * kappa * J[2]
turns = 2 * np.pi * np.arange(8) / 8

# Bulk check: along [111] the inverse masses are g1 -/+ 2 g3, each twice.
u = np.array([[1 / np.sqrt(3)]])
b2, b1, b0 = luttinger_blocks((u, u, u * u, u * u, u * u), J, 2 * g2, 4 * g3,
                              0 * zeeman, [0.0])
bulk = np.linalg.eigvalsh(b2 + b1 * u[0, 0] + b0 * u[0, 0] ** 2) / h0
assert np.allclose(bulk, [g1 - 2 * g3] * 2 + [g1 + 2 * g3] * 2, atol=1e-10)

# Landau gauge, kx = -i d/dx, ky = x / l^2, in sine functions of x between
# distant walls. Matrix elements are integrals of the true operators, so the
# levels are upper bounds and no false low state can appear.
n_x, width_x = 50, 18 * l
node, weight = np.polynomial.legendre.leggauss(260)
x, wx = node * width_x / 2, weight * width_x / 2
kj = np.arange(1, n_x + 1) * np.pi / width_x
phase = np.outer(kj, x + width_x / 2)
fx = np.sqrt(2 / width_x) * np.sin(phase)
dfx = np.sqrt(2 / width_x) * kj[:, None] * np.cos(phase)
ky_x = x / l**2
first = (fx * wx) @ dfx.T
mixed = (fx * wx * ky_x) @ dfx.T
x_plane = (-0.5j * (first - first.T), ((fx * wx * ky_x) @ fx.T).astype(complex),
           (dfx * wx) @ dfx.T, (fx * wx * ky_x**2) @ fx.T, -0.5j * (mixed - mixed.T))
z_test = ZBasis(6, 14.0, bias=2.0)
n_test = 12
x_blocks = luttinger_blocks(x_plane, J, 2 * g2, 4 * g3, zeeman, turns)
E_x, V_x = eigh(assemble(x_blocks, np.arange(4 * n_x), z_test),
                subset_by_index=[0, n_test - 1])
sectors = {N: np.linalg.eigvalsh(sector_hamiltonian(N, z_test)) for N in range(-3, 30)}
E_union = np.sort(np.concatenate(list(sectors.values())))[:n_test]
x_error = np.max(np.abs(E_x - E_union))
assert x_error < 1e-5, f"x basis {E_x} against z-equations {E_union}"

# The eigenvectors must show one oscillator index per component.
osc = np.zeros((30, len(x)))
t = x / l
osc[0] = np.pi**-0.25 * np.exp(-t * t / 2) / np.sqrt(l)
osc[1] = np.sqrt(2) * t * osc[0]
for n in range(1, 29):
    osc[n + 1] = np.sqrt(2 / (n + 1)) * t * osc[n] - np.sqrt(n / (n + 1)) * osc[n - 1]
to_osc = (osc * wx) @ fx.T
leak = 0.0
labels = []
for i in range(n_test):
    psi = V_x[:, i].reshape(n_x, 4, z_test.size)
    w = np.sum(np.abs(np.einsum("nx,xsz->nsz", to_osc, psi)) ** 2, axis=2)
    n_top, s_top = np.unravel_index(np.argmax(w), w.shape)
    N = int(n_top - s_top)
    labels.append(N)
    inside = sum(w[N + s, s] for s in range(4) if N + s >= 0)
    leak = max(leak, abs(1 - inside))
    assert np.min(np.abs(sectors[N] - E_x[i])) < 1e-5, f"level {i}, N={N}"
assert leak < 1e-7, f"weight outside the four-component form {leak}"

# Control, printed only: a periodic x grid, where kx and ky jump at the edges.
n_grid = 45
dx = 17 * l / n_grid
xg = (np.arange(n_grid) - (n_grid - 1) / 2) * dx
kg = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
KX = np.fft.ifft(kg[:, None] * np.fft.fft(np.eye(n_grid), axis=0), axis=0)
KX = (KX + KX.conj().T) / 2
KY = np.diag(xg / l**2).astype(complex)
p_blocks = luttinger_blocks((KX, KY, KX @ KX, KY @ KY, sym(KX, KY)), J,
                            2 * g2, 4 * g3, zeeman, turns)
E_p, V_p = eigh(assemble(p_blocks, np.arange(4 * n_grid), z_test),
                subset_by_index=[0, n_test - 1])
V_p = V_p.reshape(n_grid, -1, n_test)
V_k = np.fft.fft(V_p, axis=0) / np.sqrt(n_grid)
edge_weight = (np.sum(np.abs(V_p[np.abs(xg) > 6.5 * l]) ** 2, axis=(0, 1))
               + np.sum(np.abs(V_k[np.abs(kg) > 6.5 / l]) ** 2, axis=(0, 1)))
edge_states = int(np.sum(edge_weight > 0.3))
periodic_error = np.max(np.abs(E_p - E_union))

# Ladder representation, used for the cubic and six-band models.
levels = 20
a = np.diag(np.sqrt(np.arange(1, levels + 3)), 1).astype(complex)
ad = a.conj().T
LX, LY = (a + ad) / (np.sqrt(2) * l), (ad - a) / (np.sqrt(2) * 1j * l)
ladder = tuple(M[:levels, :levels] for M in (LX, LY, LX @ LX, LY @ LY, sym(LX, LY)))
axial = luttinger_blocks(ladder, J, 2 * g2, 4 * g3, zeeman, turns)
cubic = luttinger_blocks(ladder, J, 2 * g2, 4 * g3, zeeman, [0.0])
F = (np.arange(levels)[:, None] + m_values[None, :]).ravel()
dF = np.rint(F[:, None] - F[None, :]).astype(int)
for block in axial:
    assert np.max(np.abs(block[dF != 0])) < 1e-9
for block in cubic:
    assert np.max(np.abs(block[(dF != 0) & (abs(dF) != 4)])) < 1e-9
warp_element = cubic[0][2 * 4 + 0, 0 * 4 + 2]
assert abs(warp_element - hw0 * (g3 - g2) / 4 * np.sqrt(2) * 2 * np.sqrt(3)) < 1e-9


# Finite differences for the real form of the coupled equations.
def finite_difference_levels(N, intervals, count):
    h = box / intervals
    zj = -box / 2 + h * np.arange(1, intervals)
    size = len(zj)
    pot = np.where(abs(zj) > well / 2 + 1e-9, depth, 0.0)
    pot[np.abs(np.abs(zj) - well / 2) < 1e-9] = depth / 2
    D1 = diags([np.ones(size - 1), -np.ones(size - 1)], [1, -1]) / (2 * h)
    D2 = diags([np.ones(size - 1), -2 * np.ones(size), np.ones(size - 1)], [1, 0, -1]) / h**2
    one = identity(size)
    d = [-h0 * mass_z[s] * D2 + diags(pot)
         + hw0 * (mass_p[s] * (N + s + 0.5) + kappa * m_values[s]) * one for s in range(4)]
    s13, s24, c12, c34 = couplings(N)
    H = bmat([[d[0], c12 * D1, -s13 * one, None],
              [-c12 * D1, d[1], None, -s24 * one],
              [-s13 * one, None, d[2], -c34 * D1],
              [None, -s24 * one, c34 * D1, d[3]]]).tocsc()
    start = np.random.default_rng(1).normal(size=4 * size)
    return np.sort(eigsh(H, k=count, sigma=0.0, v0=start, return_eigenvectors=False))


coarse, fine = [finite_difference_levels(1, n, 3) for n in (300, 600)]
E_fd = fine + (fine - coarse) / 3
E_sine = np.linalg.eigvalsh(sector_hamiltonian(1, ZBasis(120, box)))[:3]
fd_error = np.max(np.abs(E_fd - E_sine))
# limited by the potential step on the grid and in the sine series
assert fd_error < 5e-3, f"finite differences {E_fd} against sines {E_sine}"

# Six-band model: orbital spin 1 times spin 1/2, split-off band at delta.
I1, S1 = spin_matrices(1.0), spin_matrices(0.5)
orb = [np.kron(M, np.eye(2)) for M in I1]
spn = [np.kron(np.eye(3), M) for M in S1]
m_six = np.real(np.diag(orb[2] + spn[2]))
F_six = (np.arange(levels)[:, None] + m_six[None, :]).ravel()


def six_band_blocks(delta):
    dot = sum(p @ q for p, q in zip(orb, spn))
    extra = (hw0 / 2 * ((3 * kappa + 1) * orb[2] - 2 * spn[2])
             + delta / 3 * (np.eye(6) - 2 * dot))
    return luttinger_blocks(ladder, orb, 6 * g2, 12 * g3, extra, turns)


def six_band_lowest(blocks, N, z):
    idx = np.where(np.isclose(F_six, N + 1.5))[0]
    return eigh(assemble(blocks, idx, z), eigvals_only=True, subset_by_index=[0, 0])[0]


z = ZBasis(40, box)
limit_error = abs(six_band_lowest(six_band_blocks(1e8), 1, z)
                  - np.linalg.eigvalsh(sector_hamiltonian(1, z))[0])
assert limit_error < 1e-3, f"six-band limit off by {limit_error} meV"

# Worked example.
hh = np.linalg.eigvalsh(h0 * (g1 - 2 * g2) * z.kz2 + z.V)
lh = np.linalg.eigvalsh(h0 * (g1 + 2 * g2) * z.kz2 + z.V)
six = six_band_blocks(delta_so)
cubic_cache = {}
rows = []
for N in range(-3, 5):
    E = np.linalg.eigvalsh(sector_hamiltonian(N, z))
    E_free = np.linalg.eigvalsh(sector_hamiltonian(N, z, couple=0.0))[0]
    family = np.where(np.rint(F - 1.5 - N).astype(int) % 4 == 0)[0]
    key = N % 4
    if key not in cubic_cache:
        cubic_cache[key] = eigh(assemble(cubic, family, z), subset_by_index=[0, 39])
    Ec, Vc = cubic_cache[key]
    sec = np.where(np.isclose(F, N + 1.5))[0]
    Ea, Va = eigh(assemble(axial, sec, z), subset_by_index=[0, 0])
    assert abs(Ea[0] - E[0]) < 1e-7, f"N={N}: {Ea[0]} against {E[0]}"
    embedded = np.zeros((len(family), z.size), complex)
    embedded[np.searchsorted(family, sec)] = Va[:, 0].reshape(len(sec), z.size)
    overlap = np.abs(Vc.conj().T @ embedded.ravel()) ** 2
    best = int(np.argmax(overlap))
    rows.append((N, E[0], E[1], E_free, Ec[best] - E[0], overlap[best],
                 six_band_lowest(six, N, z) - E[0]))

E1, V1 = np.linalg.eigh(sector_hamiltonian(1, z))
state = V1[:, 0].reshape(4, z.size)
weights = np.sum(np.abs(state) ** 2, axis=1)
barrier_weight = np.real(np.einsum("si,ij,sj->", state.conj(), z.outside, state))
z_big = ZBasis(80, 40.0)
shift = max(abs(np.linalg.eigvalsh(sector_hamiltonian(N, z_big))[0]
                - np.linalg.eigvalsh(sector_hamiltonian(N, z))[0]) for N in range(-3, 5))
assert shift < 0.05, f"basis and box shift {shift} meV"

density = sc.e * B / sc.h
eps_r, q_rough, mobility = 12.5, 0.04, 1e5
sag = sc.e**2 * density * well * 1e-9 / (8 * eps_r * sc.epsilon_0) / meV

print(f"Luttinger parameters g1, g2, g3, kappa: {g1}, {g2}, {g3}, {kappa}")
print(f"in-plane average (g2+g3)/2: {gbar:.2f}; dropped/kept (g3-g2)/(g3+g2): {(g3-g2)/(g3+g2):.3f}")
print(f"well width {well} nm, depth {depth} meV, field {B} T, outer box {box} nm")
print(f"hbar^2/(2 m0) = {h0:.3f} meV nm^2")
print(f"magnetic length = {l:.3f} nm; hbar e B/m0 = {hw0:.4f} meV")
print(f"zero-field edges HH1, HH2, LH1 = {hh[0]:.2f}, {hh[1]:.2f}, {lh[0]:.2f} meV")
s13, s24, c12, c34 = couplings(1)
print(f"N=1 couplings s13, s24 = {s13:.3f}, {s24:.3f} meV")
print(f"N=1 couplings c12, c34 = {c12:.2f}, {c34:.2f} meV nm")
print("Per N: two lowest levels; lowest without coupling; for the lowest level the")
print("cubic-warping shift, overlap^2 with the cubic state, split-off shift (meV)")
print("  N      E1      E2  uncoupled  cubic  overlap^2  split-off")
for r in rows:
    print(f"{r[0]:3d} {r[1]:7.2f} {r[2]:7.2f} {r[3]:9.2f} {r[4]:+8.3f} {r[5]:9.4f} {r[6]:+9.3f}")
print("N=1 lowest state, weights m=3/2,1/2,-1/2,-3/2: " + ", ".join(f"{w:.4f}" for w in weights))
print(f"N=1 lowest state, probability in barriers: {barrier_weight:.4f}")
print(f"largest shift of E1, 40 sines/30 nm box to 80 sines/40 nm box: {shift:.4f} meV")
print(f"split-off splitting used in six-band model: {delta_so} meV")
print(f"q term for m=3/2 at rough q={q_rough}: {hw0*q_rough*27/8:.3f} meV")
print(f"holes per filled level eB/h: {density*1e-4:.3e} cm^-2")
print(f"band bending by one filled level, spread evenly, doping shared equally by both sides (rough eps_r={eps_r}): {sag:.2f} meV")
print(f"kT at 4 K and 300 K: {sc.k*4/meV:.3f}, {sc.k*300/meV:.2f} meV")
print(f"mobility*B at rough mobility {mobility:.0f} cm2/Vs: {mobility*1e-4*B:.0f}")
print(f"test: sines in x against z-equations, {n_test} levels, max difference {x_error:.1e} meV")
print("test: N found from these eigenvectors: " + " ".join(map(str, labels)))
print(f"test: weight outside the four-component form: {leak:.1e}")
print(f"control: periodic x grid, max difference {periodic_error:.1e} meV,")
print(f"  edge states among its lowest {n_test}: {edge_states}")
print(f"test: finite differences against sine basis, N=1: {fd_error:.1e} meV")
print(f"test: six-band at huge splitting against four-band: {limit_error:.1e} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Luttinger parameters g1, g2, g3, kappa: 7.0, 2.0, 2.8, 1.2
in-plane average (g2+g3)/2: 2.40; dropped/kept (g3-g2)/(g3+g2): 0.167
well width 10.0 nm, depth 150.0 meV, field 10.0 T, outer box 30.0 nm
hbar^2/(2 m0) = 38.100 meV nm^2
magnetic length = 8.113 nm; hbar e B/m0 = 1.1577 meV
zero-field edges HH1, HH2, LH1 = 8.16, 32.34, 22.92 meV
N=1 couplings s13, s24 = 11.788, 16.671 meV
N=1 couplings c12, c34 = 91.10, 128.83 meV nm
Per N: two lowest levels; lowest without coupling; for the lowest level the
cubic-warping shift, overlap^2 with the cubic state, split-off shift (meV)
  N      E1      E2  uncoupled  cubic  overlap^2  split-off
 -3   11.28   35.47     11.28   -0.120    0.9835    -0.000
 -2   18.17   19.25     21.70   -1.139    0.5815    -0.091
 -1   19.13   20.90     26.51   -1.020    0.6351    -0.299
  0   10.46   17.69     15.45   -0.033    0.9974    -0.110
  1   14.00   17.94     25.87   -0.133    0.9882    -0.189
  2   16.69   18.97     36.29   -0.396    0.9390    -0.250
  3   19.08   20.44     46.71   -0.760    0.8590    -0.303
  4   21.38   22.17     55.45   -0.876    0.8857    -0.351
N=1 lowest state, weights m=3/2,1/2,-1/2,-3/2: 0.6949, 0.0357, 0.2380, 0.0315
N=1 lowest state, probability in barriers: 0.0133
largest shift of E1, 40 sines/30 nm box to 80 sines/40 nm box: 0.0035 meV
split-off splitting used in six-band model: 340.0 meV
q term for m=3/2 at rough q=0.04: 0.156 meV
holes per filled level eB/h: 2.418e+11 cm^-2
band bending by one filled level, spread evenly, doping shared equally by both sides (rough eps_r=12.5): 4.38 meV
kT at 4 K and 300 K: 0.345, 25.85 meV
mobility*B at rough mobility 100000 cm2/Vs: 100
test: sines in x against z-equations, 12 levels, max difference 5.0e-13 meV
test: N found from these eigenvectors: 0 -3 1 2 -2 0 1 3 2 -1 -2 4
test: weight outside the four-component form: 3.3e-14
control: periodic x grid, max difference 1.1e-02 meV,
  edge states among its lowest 12: 1
test: finite differences against sine basis, N=1: 2.9e-04 meV
test: six-band at huge splitting against four-band: 8.1e-07 meV
ALL CHECKS PASSED
```
